**Decay length of a symmetric double-gate stack at fixed equivalent oxide thickness**

The program tests the equation tan(t_s/2λ) tan(t_i/λ) = ε_i/ε_s, where t_s and t_i are the body and insulator thicknesses, ε_s and ε_i their relative permittivities, and λ the lateral decay length. It asserts that the equation's largest root agrees with finite-volume eigenvalues for twelve random combinations of body and equivalent oxide thickness, each at five insulator permittivities. In these cases it also asserts that λ grows with ε_i at fixed equivalent oxide thickness, and that raising ε_i at fixed physical thickness shortens it. The logarithmic growth rate is compared with the insulator's share of the integral of εψ², where ψ is the mode profile. Two-dimensional field solutions test the decay length and the mid-channel drain response. The printed responses and their ratio of 1.65 hold for a drain-end potential that falls linearly to zero across the insulator; the ratio depends strongly on this choice. For a 6 nm body and 0.8 nm equivalent oxide, the output shows λ rising from 3.25 to 3.86 nm as ε_i goes from 3.9 to 19.5. A 0.4 nm interfacial oxide at the same total equivalent thickness reduces the higher value to 3.32 nm. The remaining lines give rough sizes for screening, confinement, tunnelling and insulator fields. The screening estimate takes a uniform electron density and a fixed Fermi level, so it does not give the effect of mobile charge on the response to a drain bias. The gate tunnel exponents are for flat barriers at zero bias, whereas the insulator fields are for a 0.7 V drop.

## Verification by program

```python
# Result under test: even modes exp(-x/lam) of a symmetric double-gate stack obey
#   tan(body/(2 lam)) * tan(t_ins/lam) = eps_ins/eps_body,
# and the largest lam grows with eps_ins when eot = 3.9*t_ins/eps_ins is fixed.
# body: full body thickness; t_ins: thickness of each insulator; lengths in nm.
# eps_*: relative permittivities; k = 1/lam; eot: equivalent oxide thickness.
# Independent road: finite-volume eigenvalues and two-dimensional field solutions.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

EPS_OX = 3.9


def decay_length(half, t_ins, eps_body, eps_ins):
    """Largest root of the derived decay-length equation."""
    def mismatch(k):
        return (eps_body * np.sin(k * half) * np.sin(k * t_ins)
                - eps_ins * np.cos(k * half) * np.cos(k * t_ins))
    top = min(np.pi / (2 * half), np.pi / (2 * t_ins))
    return 1 / brentq(mismatch, 0.0, top, xtol=1e-15, rtol=1e-13)


def insulator_share(half, t_ins, eps_body, eps_ins):
    """Insulator part of the integral of eps*psi^2, in closed form."""
    k = 1 / decay_length(half, t_ins, eps_body, eps_ins)
    b, u = k * half, k * t_ins
    w_body = eps_body * (b + np.sin(b) * np.cos(b)) / np.cos(b)**2
    w_ins = eps_ins * (u - np.sin(u) * np.cos(u)) / np.sin(u)**2
    return w_ins / (w_ins + w_body)


def finite_volume(layers, cells, odd=False):
    """Mass and stiffness from mid-body to gate; layers = (thickness, eps)."""
    h = np.concatenate([np.full(cells, t / cells) for t, _ in layers])
    eps = np.concatenate([np.full(cells, e) for _, e in layers])
    resistance = h / (2 * eps)
    link = 1 / (resistance[:-1] + resistance[1:])
    diagonal = np.zeros(len(h))
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 1 / resistance[-1]
    if odd:
        diagonal[0] += 1 / resistance[0]
    return h, eps * h, diagonal, link


def fv_lengths(layers, count=1, odd=False, debye=None, cells=300):
    """Decay lengths from the differential equation, slowest first."""
    _, mass, diagonal, link = finite_volume(layers, cells, odd)
    diagonal = diagonal.copy()
    if debye is not None:
        diagonal[:cells] += mass[:cells] / debye**2
    k2 = eigh_tridiagonal(diagonal / mass, -link / np.sqrt(mass[:-1] * mass[1:]),
                          eigvals_only=True, select='i',
                          select_range=(0, count - 1))
    return 1 / np.sqrt(k2)


def field_2d(half, t_ins, eps_body, eps_ins, length, nx, cells=40):
    """Mid-body potential for unit drain data at x=0 and zero at x=length."""
    h, mass, diagonal, link = finite_volume(
        [(half, eps_body), (t_ins, eps_ins)], cells)
    y = np.cumsum(h) - h / 2
    end_data = np.where(y < half, 1.0, (half + t_ins - y) / t_ins)
    hx = length / nx
    dx = np.full(nx, 2 / hx)
    dx[0] = dx[-1] = 3 / hx
    off = np.full(nx - 1, -1 / hx)
    kx = diags([off, dx, off], [-1, 0, 1])
    ky = diags([-link, diagonal, -link], [-1, 0, 1])
    operator = (kron(kx, diags(mass)) + kron(diags(np.full(nx, hx)), ky)).tocsc()
    source = np.zeros((nx, len(h)))
    source[0] = 2 / hx * mass * end_data
    phi = spsolve(operator, source.ravel()).reshape(nx, len(h))
    return (np.arange(nx) + 0.5) * hx, phi[:, 0]


def amplitude(half, t_ins, eps_body, eps_ins):
    """Projection of the end data on the slowest mode with psi(0)=1."""
    k = 1 / decay_length(half, t_ins, eps_body, eps_ins)
    scale = np.cos(k * half) / np.sin(k * t_ins)
    top = (eps_body * quad(lambda y: np.cos(k * y), 0, half)[0]
           + eps_ins * quad(lambda s: scale * np.sin(k * s) * s / t_ins,
                            0, t_ins)[0])
    norm = (eps_body * quad(lambda y: np.cos(k * y)**2, 0, half)[0]
            + eps_ins * quad(lambda s: (scale * np.sin(k * s))**2, 0, t_ins)[0])
    return top / norm


# General tests on random geometries, with eigenvalues as the reference.
rng = np.random.default_rng(4)
for _ in range(12):
    half, eot = rng.uniform(1, 8), rng.uniform(0.4, 2.5)
    eps_body = rng.uniform(4, 17)
    previous = 0.0
    for eps in (3.9, 6.0, 10.0, 20.0, 45.0):
        t = eps * eot / EPS_OX
        stack = [(half, eps_body), (t, eps)]
        lam = fv_lengths(stack)[0]
        assert abs(lam / decay_length(half, t, eps_body, eps) - 1) < 5e-5
        assert lam > previous
        assert lam > max(2 * half / np.pi, 2 * t / np.pi,
                         np.sqrt(eps_body * half * eot / EPS_OX))
        assert fv_lengths(stack, odd=True)[0] < lam
        assert fv_lengths([(half, eps_body), (t, 1.2 * eps)])[0] < lam
        step = 0.01
        up, down = [fv_lengths([(half, eps_body), (t * f, eps * f)])[0]
                    for f in (np.exp(step), np.exp(-step))]
        slope = np.log(up / down) / (2 * step)
        share = insulator_share(half, t, eps_body, eps)
        assert 0 < share < 1 and abs(slope - share) < 2e-4
        previous = lam

# Example: rough values in the regime of thin silicon double-gate devices.
body, eot, gate_length, eps_body = 6.0, 0.8, 20.0, 11.7
half = body / 2
print(f"body thickness {body:.1f} nm; equivalent oxide {eot:.1f} nm")
print(f"gate length {gate_length:.1f} nm; body permittivity {eps_body:.1f}")
one_dim = np.sqrt(eps_body * body * eot / (2 * EPS_OX))
print(f"one-dimensional length {one_dim:.3f} nm")
lengths = {}
for eps in (3.9, 7.8, 11.7, 19.5, 39.0):
    t = eps * eot / EPS_OX
    lengths[eps] = decay_length(half, t, eps_body, eps)
    share = insulator_share(half, t, eps_body, eps)
    print(f"eps {eps:.1f}: thickness {t:.2f} nm, lambda {lengths[eps]:.3f} nm, "
          f"sensitivity S {share:.3f}")
t_equal = eps_body * eot / EPS_OX
equal_lam = fv_lengths([(half, eps_body), (t_equal, eps_body)])[0]
assert abs(equal_lam / ((body + 2 * t_equal) / np.pi) - 1) < 5e-5
t_huge = 3900 * eot / EPS_OX
huge_ratio = fv_lengths([(half, eps_body), (t_huge, 3900.0)])[0] * np.pi / (2 * t_huge)
assert abs(huge_ratio - 1) < 1e-3
print(f"lambda/(2 t_ins/pi) at eps 3900: {huge_ratio:.5f}")

low, high = 3.9, 19.5
t_low, t_high = low * eot / EPS_OX, high * eot / EPS_OX
gain = lengths[high] / lengths[low] - 1
print(f"lambda increase, eps {low:.1f} to {high:.1f}: {100*gain:.1f} %")
fixed_thickness = fv_lengths([(half, eps_body), (t_low, high)])[0]
print(f"lambda, eps {high:.1f} at {t_low:.1f} nm thickness: {fixed_thickness:.3f} nm")
assert fixed_thickness < lengths[low]
responses = []
for eps, t in ((low, t_low), (high, t_high)):
    lam = lengths[eps]
    second = fv_lengths([(half, eps_body), (t, eps)], count=2)[1]
    odd = fv_lengths([(half, eps_body), (t, eps)], odd=True)[0]
    c1 = amplitude(half, t, eps_body, eps)
    formula = c1 / (2 * np.cosh(gate_length / (2 * lam)))
    x, phi = field_2d(half, t, eps_body, eps, gate_length, 400)
    direct = (phi[199] + phi[200]) / 2
    assert abs(formula / direct - 1) < 0.03
    x, phi = field_2d(half, t, eps_body, eps, 50.0, 500)
    fitted = (x[250] - x[200]) / np.log(phi[200] / phi[250])
    assert abs(fitted / lam - 1) < 2e-3
    responses.append(direct)
    print(f"eps {eps:.1f}: second even {second:.3f} nm, slowest odd {odd:.3f} nm")
    print(f"eps {eps:.1f}: lambda from 2D field {fitted:.3f} nm, amplitude {c1:.3f}")
    print(f"eps {eps:.1f}: mid-channel response, one mode {1000*formula:.1f} mV/V, "
          f"2D {1000*direct:.1f} mV/V")
assert responses[1] > responses[0]
print(f"2D drain-response ratio, high to low eps: {responses[1]/responses[0]:.2f}")
same_control = gate_length * lengths[high] / lengths[low]
print(f"gate length restoring L/lambda at high eps: {same_control:.1f} nm")

# Sizes of neglected effects; masses, barriers and limits are rough inputs.
inter = 0.4
t_rest = high * (eot - inter) / EPS_OX
layered = fv_lengths([(half, eps_body), (inter, EPS_OX), (t_rest, high)])[0]
print(f"interfacial oxide {inter:.1f} nm plus high-eps layer {t_rest:.1f} nm")
print(f"lambda with interfacial oxide, same total eot: {layered:.3f} nm")
assert lengths[low] < layered < lengths[high]
temperature, density = 300.0, 1e17
thermal = sc.k * temperature / sc.e
debye = 1e9 * np.sqrt(eps_body * sc.epsilon_0 * thermal / (sc.e * density * 1e6))
stack = [(half, eps_body), (t_high, high)]
bare, screened = fv_lengths(stack)[0], fv_lengths(stack, debye=debye)[0]
body_share = 1 - insulator_share(half, t_high, eps_body, high)
assert abs((screened**-2 - bare**-2) * debye**2 / body_share - 1) < 0.05
print(f"temperature {temperature:.0f} K; thermal energy {1000*thermal:.1f} meV")
print(f"electron density {density:.0e} cm^-3; Debye length {debye:.2f} nm")
print(f"lambda change by this screening: {100*(screened/bare-1):.2f} %")
dos_mass, heavy, light = 1.08, 0.92, 0.19
band_density = 2e-6 * (2 * np.pi * dos_mass * sc.m_e * sc.k * temperature
                       / sc.h**2)**1.5
print(f"density / band density (mass {dos_mass:.2f} m_e): {density/band_density:.1e}")
confinement = (sc.hbar * np.pi / (body * 1e-9))**2 / (2 * heavy * sc.m_e * sc.e)
print(f"confinement energy (mass {heavy:.2f} m_e): {1000*confinement:.1f} meV")


def tunnel_exponent(thickness, mass, barrier):
    return 2e-9 * thickness * np.sqrt(2 * mass * sc.m_e * barrier * sc.e) / sc.hbar


voltage = 0.7
print(f"voltage placed wholly across insulator: {voltage:.1f} V")
for eps, t, mass, barrier, limit in ((low, t_low, 0.5, 3.1, 10.0),
                                     (high, t_high, 0.18, 1.5, 4.0)):
    field = voltage / t * 10
    print(f"eps {eps:.1f}: rough mass {mass:.2f} m_e, barrier {barrier:.1f} eV, "
          f"gate tunnel exponent {tunnel_exponent(t, mass, barrier):.1f}")
    print(f"eps {eps:.1f}: field {field:.2f} MV/cm; rough breakdown {limit:.0f} MV/cm")
channel_barrier = 0.3
print(f"channel barrier {channel_barrier:.1f} eV; transport mass {light:.2f} m_e")
print(f"source-drain tunnel exponent "
      f"{tunnel_exponent(gate_length, light, channel_barrier):.1f}; "
      f"thermal exponent {channel_barrier/thermal:.1f}")
print("done: every assertion held")
```

Running it gives:

```
body thickness 6.0 nm; equivalent oxide 0.8 nm
gate length 20.0 nm; body permittivity 11.7
one-dimensional length 2.683 nm
eps 3.9: thickness 0.80 nm, lambda 3.246 nm, sensitivity S 0.014
eps 7.8: thickness 1.60 nm, lambda 3.316 nm, sensitivity S 0.057
eps 11.7: thickness 2.40 nm, lambda 3.438 nm, sensitivity S 0.131
eps 19.5: thickness 4.00 nm, lambda 3.857 nm, sensitivity S 0.349
eps 39.0: thickness 8.00 nm, lambda 5.719 nm, sensitivity S 0.768
lambda/(2 t_ins/pi) at eps 3900: 1.00001
lambda increase, eps 3.9 to 19.5: 18.8 %
lambda, eps 19.5 at 0.8 nm thickness: 2.224 nm
eps 3.9: second even 0.883 nm, slowest odd 1.451 nm
eps 3.9: lambda from 2D field 3.246 nm, amplitude 1.143
eps 3.9: mid-channel response, one mode 52.4 mV/V, 2D 52.4 mV/V
eps 19.5: second even 1.552 nm, slowest odd 2.305 nm
eps 19.5: lambda from 2D field 3.857 nm, amplitude 1.167
eps 19.5: mid-channel response, one mode 86.9 mV/V, 2D 86.7 mV/V
2D drain-response ratio, high to low eps: 1.65
gate length restoring L/lambda at high eps: 23.8 nm
interfacial oxide 0.4 nm plus high-eps layer 2.0 nm
lambda with interfacial oxide, same total eot: 3.322 nm
temperature 300 K; thermal energy 25.9 meV
electron density 1e+17 cm^-3; Debye length 12.93 nm
lambda change by this screening: -2.77 %
density / band density (mass 1.08 m_e): 3.6e-03
confinement energy (mass 0.92 m_e): 11.4 meV
voltage placed wholly across insulator: 0.7 V
eps 3.9: rough mass 0.50 m_e, barrier 3.1 eV, gate tunnel exponent 10.2
eps 3.9: field 8.75 MV/cm; rough breakdown 10 MV/cm
eps 19.5: rough mass 0.18 m_e, barrier 1.5 eV, gate tunnel exponent 21.3
eps 19.5: field 1.75 MV/cm; rough breakdown 4 MV/cm
channel barrier 0.3 eV; transport mass 0.19 m_e
source-drain tunnel exponent 48.9; thermal exponent 11.6
done: every assertion held
```
